**Conductivity of a binary fluid under a change of energy flux**

The program examines $\kappa=(L_{EE}-L_{Em}L_{mE}/L_{mm})/T^2$, where $L$ is the Onsager matrix of the energy flux $J_E$ and the mass flux $J_m$ of species 1, at zero total momentum. It asserts that $\kappa$ is unchanged when $J_E$ becomes $J_E+cJ_m$, for energy offsets of 0, 10 and −400 eV per atom of species 1. In a Langevin model with round molten-salt parameters, the Schur complement is compared with the minimum of $L_{EE}$ over $c$ and with a time integration to open circuit; both agree at 0.5165 W/(m K). A random 2000 ps flux record gives 0.507 ± 0.012 W/(m K) for all three offsets, while $L_{EE}/T^2$ rises from about 1.5 to 15,000 W/(m K). For a small ion cluster, the program asserts the microscopic flux formula, the offset rule and the failure of that rule when the cluster drifts. Sampled Maxwell velocities confirm the mass-flux variance within the asserted 5%. The output also shows that removing only the equal-time correlation overestimates $\kappa$ by 11.1% in this model, and it gives rough estimates of three neglected effects: radiative conduction for an assumed photon path of 0.1 mm (an illustrative value; in a clear melt the path, and with it this contribution, can be much larger), the quantum correction to the ionic heat capacity (not to $\kappa$ itself), and electron-hole heat conduction.

## Numerical check

```python
"""
Result under test: in a binary fluid with zero total momentum the conductivity
    kappa = (L_EE - L_Em L_mE / L_mm) / T^2
is unchanged when J_E is replaced by J_E + c J_m, for any constant c.
  J_E, J_m : energy flux, and mass flux of species 1 (one Cartesian component)
  L_ab     : (V / k_B) * time integral of <J_a(t) J_b(0)> from 0 to infinity
  c        : a1/m1 - a2/m2 when energies a1, a2 are added to each atom
Model: normalized fluxes y = (q, m) obey dy/dt = -R y + noise, with <y y> = 1,
and sqrt(V) (J_E, J_m) = B y.  Units: eV, angstrom, ps, u (atomic mass), K.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad_vec, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.signal import lfilter

rng = np.random.default_rng(12345)

# ---------------------------------------------------------------- units
KB = sc.k / sc.e                                  # eV/K
EV = sc.e / sc.atomic_mass * 1e-4                 # 1 eV in u A^2/ps^2
EPS0 = sc.epsilon_0 / sc.e * 1e-10                # e/(V A)
COULOMB = 1 / (4 * np.pi * EPS0)                  # eV A
TO_WMK = sc.e * 1e22                              # eV/(A ps K) to W/(m K)
TO_SCM = sc.e * 1e22 / 100                        # e/(V A ps) to S/cm

# ---------------------------------------------------------------- inputs
T = 1200.0
m1, m2 = 25.0, 35.0
pair_density = 0.015                              # ion pairs per A^3
var_q = 0.8                                       # eV^2/(A ps^2)
h_static = 0.10                                   # eV/u
R = np.array([[20.0, -10.0], [-10.0, 50.0]])      # 1/ps
offsets = [0.0, 10.0, -400.0]                     # eV per atom of species 1

kT = KB * T
m_red = m1 * m2 / (m1 + m2)
var_m = kT * EV * pair_density * m_red            # u^2/(A ps^2)
z = 1 / m_red                                     # charge flux / mass flux, e/u
B0 = np.array([[np.sqrt(var_q), h_static * np.sqrt(var_m)],
               [0.0, np.sqrt(var_m)]])
rates, modes = np.linalg.eigh(R)
assert rates.min() > 0


def shift(c):
    return np.array([[1.0, c], [0.0, 1.0]])


def schur(L):
    return L[0, 0] - L[0, 1] * L[1, 0] / L[1, 1]


def green_kubo(B):
    """Onsager matrix by quadrature of the flux correlation functions."""
    def correlation(t):
        return B @ (modes * np.exp(-rates * t)) @ modes.T @ B.T
    return quad_vec(correlation, 0.0, 2.0, epsrel=1e-11)[0] / KB


# ------------------------------------- microscopic flux of a small ion cluster
corners = np.array([[i, j, k] for i in (0, 1) for j in (0, 1) for k in (0, 1)])
charge = np.where(corners.sum(axis=1) % 2 == 0, 1.0, -1.0)
mass = np.where(charge > 0, m1, m2)
pos = 3.0 * corners + rng.uniform(-0.2, 0.2, (8, 3))
vel = rng.normal(size=(8, 3)) * np.sqrt(kT * EV / mass)[:, None]
vel -= (mass @ vel) / mass.sum()
repulsion = COULOMB * 2.8**8 / 9                  # contact minimum at 2.8 A


def pair_terms(r):
    d = r[:, None] - r[None]
    dist = np.sqrt((d**2).sum(-1)) + np.eye(8)
    off = 1 - np.eye(8)
    qq = COULOMB * np.outer(charge, charge)
    phi = off * (repulsion / dist**9 + qq / dist)
    pull = off * (9 * repulsion / dist**11 + qq / dist**3)
    return d, phi, pull[..., None] * d            # F[i, j]: force on i from j


def atom_energy(r, v, added):
    phi = pair_terms(r)[1]
    return 0.5 * mass * (v**2).sum(1) / EV + 0.5 * phi.sum(1) + added


def flux_from_dipole(r, v, added, dt=1e-5):
    """Time derivative of sum r_i e_i by central difference along the motion."""
    acc = pair_terms(r)[2].sum(1) * EV / mass[:, None]
    ends = []
    for s in (dt, -dt):
        rs, vs = r + v * s + 0.5 * acc * s * s, v + acc * s
        ends.append(atom_energy(rs, vs, added) @ rs)
    return (ends[0] - ends[1]) / (2 * dt)


def flux_formula(r, v, added):
    d, _, force = pair_terms(r)
    power = (force * (v[:, None] + v[None])).sum(-1)
    return atom_energy(r, v, added) @ v + 0.25 * (d * power[..., None]).sum((0, 1))


a1, a2 = 10.0, -4.0
added = np.where(charge > 0, a1, a2)
c_cluster = a1 / m1 - a2 / m2
for drift in (np.zeros(3), np.array([3.0, -2.0, 1.0])):
    v = vel + drift
    p1 = (mass[:, None] * v)[charge > 0].sum(0)
    p_total = mass @ v
    plain = flux_formula(pos, v, 0.0)
    moved = flux_from_dipole(pos, v, added)
    size = np.linalg.norm(moved) + np.linalg.norm(plain)
    assert np.linalg.norm(flux_from_dipole(pos, v, 0.0) - plain) < 1e-5 * size
    leftover = moved - plain - c_cluster * p1
    assert np.linalg.norm(leftover - a2 / m2 * p_total) < 1e-5 * size
    if np.any(drift):
        assert np.linalg.norm(leftover) > 1e-3 * size   # rule fails under drift
    else:
        assert np.linalg.norm(leftover) < 1e-5 * size

# ------------------------- mass-flux variance from sampled Maxwell velocities
n_pairs, n_samples = 50, 20000
masses = np.repeat([m1, m2], n_pairs)
vs = rng.normal(size=(n_samples, 2 * n_pairs)) * np.sqrt(kT * EV / masses)
vs -= (vs @ masses / masses.sum())[:, None]
p_first = m1 * vs[:, :n_pairs].sum(1)
var_m_sampled = p_first.var() * pair_density / n_pairs
assert abs(var_m_sampled / var_m - 1) < 0.05      # sampling error is about 1 %

# ------------------------------------ Onsager matrices for several energy zeros
L_list = [green_kubo(shift(a / m1) @ B0) for a in offsets]
S = schur(L_list[0])
kappa = S / T**2
for L in L_list:
    assert abs(schur(L) / S - 1) < 1e-7
L0, L10 = L_list[0], L_list[1]
assert L10[0, 0] > 2 * L0[0, 0]                   # the diagonal entry does change
Q = L0[0, 1] / L0[1, 1]
assert abs(S / (var_q / (KB * R[0, 0])) - 1) < 1e-8

best = minimize_scalar(lambda c: green_kubo(shift(c) @ B0)[0, 0],
                       bracket=(-1.0, 1.0))
assert abs(best.fun / S - 1) < 1e-7
assert abs(best.x + Q) < 1e-4

# removing only the equal-time correlation is not enough
kappa_static = green_kubo(shift(-h_static) @ B0)[0, 0] / T**2
static_formula = var_q / (KB * T**2 * (R[0, 0] - R[0, 1]**2 / R[1, 1]))
assert abs(kappa_static / static_formula - 1) < 1e-8
assert kappa_static > 1.05 * kappa


# ------------------- conductivity from its definition: current stops by itself
def open_circuit(c, eps_rel):
    """Temperature gradient -1 K/A; ionic current builds up the electric field."""
    B = shift(c) @ B0
    relax = B @ R @ np.linalg.inv(B)
    cov = B @ B.T
    x_energy = 1 / T**2
    x_start = -c * x_energy

    def motion(t, s):
        dj = -relax @ s[:2] + cov @ np.array([x_energy, s[2]]) / KB
        return [dj[0], dj[1], -z**2 / (EPS0 * eps_rel * T) * s[1]]
    end = solve_ivp(motion, (0.0, 3.0), [0.0, 0.0, x_start],
                    rtol=1e-9, atol=1e-16).y[:, -1]
    return end[0], end[1], end[2] - x_start


refr_index = 1.5                                  # rough, for a clear melt
runs = [open_circuit(c, e) for c in (0.0, offsets[1] / m1)
        for e in (1.0, refr_index**2)]
for j_energy, j_mass, build_up in runs:
    assert abs(j_energy / kappa - 1) < 1e-5
    assert abs(j_mass * Q) < 1e-5 * kappa
    assert abs(build_up / (-Q / T**2) - 1) < 1e-5
kappa_direct = runs[0][0]

# ------------------------------------------- random flux record with block errors
dt, n_blocks, block, lags, skip = 0.0025, 20, 40000, 160, 2000
steps = n_blocks * block + skip
mode_series = []
for rate in rates:
    a = np.exp(-rate * dt)
    noise = rng.normal(size=steps) * np.sqrt(1 - a * a)
    mode_series.append(lfilter([1.0], [1.0, -a], noise)[skip:])
record = B0 @ modes @ np.array(mode_series)


def block_matrices(series):
    m = block - lags
    out = []
    for b in range(n_blocks):
        part = series[:, b * block:(b + 1) * block]
        total = np.zeros((2, 2))
        for lag in range(lags + 1):
            weight = 0.5 if lag in (0, lags) else 1.0
            total += weight * (part[:, lag:lag + m] @ part[:, :m].T)
        out.append(total * dt / (m * KB))
    return np.array(out)


record_kappa, record_err, record_diag, diag_err = [], [], [], []
for a in offsets:
    Lb = block_matrices(shift(a / m1) @ record)
    record_kappa.append(schur(Lb.mean(0)) / T**2)
    each = np.array([schur(L) for L in Lb]) / T**2
    record_err.append(each.std(ddof=1) / np.sqrt(n_blocks))
    record_diag.append(Lb[:, 0, 0].mean() / T**2)
    diag_err.append(Lb[:, 0, 0].std(ddof=1) / np.sqrt(n_blocks) / T**2)
assert np.allclose(record_kappa, record_kappa[0], rtol=1e-7)
assert np.allclose(record_err, record_err[0], rtol=1e-5)
assert abs(record_kappa[0] - kappa) < 5 * record_err[0]
assert record_err[0] < 0.1 * kappa

# -------------------------------------------------- size of what the model omits
sigma_ion = z**2 * L0[1, 1] / T * TO_SCM
kappa_si = kappa * TO_WMK
rad_per_m = 16 * refr_index**2 * sc.Stefan_Boltzmann * T**3 / 3
free_path_mm = 0.1
kappa_rad = rad_per_m * free_path_mm * 1e-3
equal_path_mm = kappa_si / rad_per_m * 1e3
omega = np.sqrt(pair_density * EV / (m_red * EPS0))       # rad/ps
hbar_omega = sc.hbar / sc.e * omega * 1e12
quantum = (hbar_omega / kT)**2 / 12
gap, mobility = 5.0, 10.0                         # eV, cm2/(V s), both rough
carriers = 2 * (sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5 \
    * np.exp(-gap / (2 * kT))
sigma_el = 2 * carriers * sc.e * mobility * 1e-4
kappa_el = sigma_el * gap**2 / (4 * T)

# ---------------------------------------------------------------- output
print(f"temperature                          {T:.0f} K")
print(f"thermal energy k_B T                 {kT:.4f} eV")
print(f"ion masses                           {m1:.0f} and {m2:.0f} u")
print(f"ion pair density                     {pair_density:.3f} 1/A^3")
print(f"variance of q part, V<J^2>           {var_q:.2f} eV^2/(A ps^2)")
print(f"variance of mass flux, V<J_m^2>      {var_m:.1f} u^2/(A ps^2)")
print(f"same, sampled velocities             {var_m_sampled:.1f} u^2/(A ps^2)")
print(f"static energy per mass h             {h_static:.3f} eV/u")
print(f"R_qq, R_qm, R_mm                     {R[0,0]:.0f}, {R[0,1]:.0f}, {R[1,1]:.0f} 1/ps")
for a, L in zip(offsets[:2], L_list[:2]):
    print(f"offset {a:.0f} eV: c                     {a/m1:.2f} eV/u")
    print(f"  L_EE                               {L[0,0]:.1f} eV K/(A ps)")
    print(f"  L_Em                               {L[0,1]:.1f} u K/(A ps)")
    print(f"  L_mm                               {L[1,1]:.1f} u^2 K/(eV A ps)")
    print(f"  L_Em^2/L_mm                        {L[0,1]**2/L[1,1]:.1f} eV K/(A ps)")
    print(f"  Schur complement S                 {schur(L):.2f} eV K/(A ps)")
print(f"Q = L_Em/L_mm at zero offset         {Q:.4f} eV/u")
print(f"c that minimizes L_EE                {best.x:.4f} eV/u")
print(f"minimum of L_EE                      {best.fun:.2f} eV K/(A ps)")
print(f"kappa, Schur complement              {kappa:.4e} eV/(A ps K)")
print(f"kappa, converted                     {kappa_si:.4f} W/(m K)")
print(f"kappa, open-circuit integration      {kappa_direct*TO_WMK:.4f} W/(m K)")
print(f"kappa, static removal only           {kappa_static*TO_WMK:.4f} W/(m K)")
print(f"static removal, excess               {100*(kappa_static/kappa-1):.1f} %")
print(f"record length                        {n_blocks*block*dt:.0f} ps in {n_blocks} blocks")
print(f"correlation cutoff, time step        {lags*dt:.2f} ps, {dt:.4f} ps")
for i, a in enumerate(offsets):
    print(f"offset {a:.0f} eV: L_EE/T^2 by quadrature {L_list[i][0,0]/T**2*TO_WMK:.4g} W/(m K)")
    print(f"  record L_EE/T^2, error             {record_diag[i]*TO_WMK:.4g}, "
          f"{diag_err[i]*TO_WMK:.2g} W/(m K)")
    print(f"  record kappa, error                {record_kappa[i]*TO_WMK:.4f}, "
          f"{record_err[i]*TO_WMK:.4f} W/(m K)")
print(f"ionic conductivity                   {sigma_ion:.2f} S/cm")
print(f"refractive index (rough)             {refr_index:.1f}")
print(f"radiative part, path {free_path_mm:.1f} mm          {kappa_rad:.3f} W/(m K)")
print(f"photon path where it equals kappa    {equal_path_mm:.2f} mm")
print(f"ionic plasma quantum                 {hbar_omega:.4f} eV")
print(f"heat-capacity quantum correction     {100*quantum:.2f} %")
print(f"electronic gap, mobility (rough)     {gap:.0f} eV, {mobility:.0f} cm2/(V s)")
print(f"electron-hole heat conduction        {kappa_el:.1e} W/(m K)")
print("PASS")
```

Running it gives:

```
temperature                          1200 K
thermal energy k_B T                 0.1034 eV
ion masses                           25 and 35 u
ion pair density                     0.015 1/A^3
variance of q part, V<J^2>           0.80 eV^2/(A ps^2)
variance of mass flux, V<J_m^2>      218.3 u^2/(A ps^2)
same, sampled velocities             217.8 u^2/(A ps^2)
static energy per mass h             0.100 eV/u
R_qq, R_qm, R_mm                     20, -10, 50 1/ps
offset 0 eV: c                     0.00 eV/u
  L_EE                               1419.3 eV K/(A ps)
  L_Em                               7332.1 u K/(A ps)
  L_mm                               56283.1 u^2 K/(eV A ps)
  L_Em^2/L_mm                        955.2 eV K/(A ps)
  Schur complement S                 464.18 eV K/(A ps)
offset 10 eV: c                     0.40 eV/u
  L_EE                               16290.3 eV K/(A ps)
  L_Em                               29845.3 u K/(A ps)
  L_mm                               56283.1 u^2 K/(eV A ps)
  L_Em^2/L_mm                        15826.1 eV K/(A ps)
  Schur complement S                 464.18 eV K/(A ps)
Q = L_Em/L_mm at zero offset         0.1303 eV/u
c that minimizes L_EE                -0.1303 eV/u
minimum of L_EE                      464.18 eV K/(A ps)
kappa, Schur complement              3.2235e-04 eV/(A ps K)
kappa, converted                     0.5165 W/(m K)
kappa, open-circuit integration      0.5165 W/(m K)
kappa, static removal only           0.5738 W/(m K)
static removal, excess               11.1 %
record length                        2000 ps in 20 blocks
correlation cutoff, time step        0.40 ps, 0.0025 ps
offset 0 eV: L_EE/T^2 by quadrature 1.579 W/(m K)
  record L_EE/T^2, error             1.513, 0.036 W/(m K)
  record kappa, error                0.5073, 0.0117 W/(m K)
offset 10 eV: L_EE/T^2 by quadrature 18.12 W/(m K)
  record L_EE/T^2, error             17.56, 0.42 W/(m K)
  record kappa, error                0.5073, 0.0117 W/(m K)
offset -400 eV: L_EE/T^2 by quadrature 1.577e+04 W/(m K)
  record L_EE/T^2, error             1.539e+04, 3.9e+02 W/(m K)
  record kappa, error                0.5073, 0.0117 W/(m K)
ionic conductivity                   3.53 S/cm
refractive index (rough)             1.5
radiative part, path 0.1 mm          0.118 W/(m K)
photon path where it equals kappa    0.44 mm
ionic plasma quantum                 0.0279 eV
heat-capacity quantum correction     0.61 %
electronic gap, mobility (rough)     5 eV, 10 cm2/(V s)
electron-hole heat conduction        1.1e-08 W/(m K)
PASS
```
